# Tilt of the heavy-hole g-tensor by shear strain

**Problem.** A heavy-hole doublet lies below a light-hole doublet by the gap $\Delta$. A small shear strain $\varepsilon_{xz}$ is applied. Find the g-tensor element $g_{zx}$ that it adds and the tilt of the plane of field directions in which the doublet has its minimum splitting. Apply the result to a dot moved through a strain gradient by an ac gate voltage.

## Premises and conventions

1. Energies are hole energies. The axis $z$ is the growth direction, and $x,y,z$ are the cubic axes. The four states $|m\rangle$ with $m=\tfrac32,\tfrac12,-\tfrac12,-\tfrac32$ belong to $j=\tfrac32$ and share one orbital envelope. Other bands and orbitals are left out.
2. Confinement and biaxial strain give
$$H_0=\frac{\Delta}{2}\left(\frac94-J_z^2\right),\qquad \Delta>0,$$
so the heavy holes ($m=\pm\tfrac32$) have energy $0$ and the light holes ($m=\pm\tfrac12$) have energy $\Delta$.
3. The shear term of the Bir–Pikus Hamiltonian is
$$H_s=\frac{2d\,\varepsilon_{xz}}{\sqrt3}\{J_x,J_z\},\qquad \{A,B\}=\tfrac12(AB+BA),$$
where $d$ is the shear deformation potential and $\varepsilon_{xz}=\tfrac12(\partial_z u_x+\partial_x u_z)$ is the tensor strain. Write $s=d\,\varepsilon_{xz}$. The opposite sign convention for this term replaces $s$ by $-s$.
4. The Zeeman term is $H_Z=2\kappa\mu_B\,\mathbf B\cdot\mathbf J$ with $\kappa\neq0$. The cubic term in $J_i^3$ is set to zero.
5. Both $|s|$ and $|\kappa|\mu_BB$ are small against $\Delta$. The g-tensor is sought to first order in $s$. It is defined by
$$H_{\rm eff}=\tfrac12\mu_B\sum_{ij}\sigma_i\,g_{ij}B_j+\text{(terms proportional to the identity)},$$
with $\sigma_z=\pm1$ for $m=\pm\tfrac32$.

## Step 1: matrix elements

The operator $J_x$ changes $m$ by one, with $\langle\tfrac32|J_x|\tfrac12\rangle=\langle-\tfrac12|J_x|-\tfrac32\rangle=\tfrac{\sqrt3}{2}$. Since $J_z$ is diagonal,
$$\langle m|\{J_x,J_z\}|m'\rangle=\frac{m+m'}{2}\langle m|J_x|m'\rangle .$$
The factor $(m+m')/2$ is $1$ for the upper pair, $-1$ for the lower pair and $0$ between the two light holes. Hence
$$\langle\tfrac32|H_s|\tfrac12\rangle=s,\qquad \langle-\tfrac32|H_s|-\tfrac12\rangle=-s,$$
and all elements of $H_s$ within either doublet vanish.

The Zeeman term couples the same pairs of states:
$$\langle\tfrac32|H_Z|\tfrac12\rangle=\sqrt3\,\kappa\mu_B(B_x-iB_y),\qquad
\langle-\tfrac32|H_Z|-\tfrac12\rangle=\sqrt3\,\kappa\mu_B(B_x+iB_y).$$
Within the heavy-hole doublet it equals $3\kappa\mu_BB_z\sigma_z$, because $J_z=\tfrac32\sigma_z$ there and $J_x,J_y$ cannot change $m$ by three.

## Step 2: elimination of the light holes

Let $P$ and $Q$ project on the heavy and the light holes, and let $V=H_s+H_Z$. Second-order degenerate perturbation theory gives
$$H_{\rm eff}=PVP-\frac1\Delta\,PVQVP .$$
A contribution linear in both $s$ and $\mathbf B$ contains one factor $H_s$ and one factor $H_Z$. It is therefore of second order in $V$, and this formula contains all of it.

Each heavy hole couples to one light hole, and the two heavy holes have different partners. The second-order term is therefore diagonal. For $m=\tfrac32$ it is
$$-\frac1\Delta\left|s+\sqrt3\,\kappa\mu_B(B_x-iB_y)\right|^2
=-\frac{s^2+3\kappa^2\mu_B^2(B_x^2+B_y^2)}{\Delta}-\frac{2\sqrt3\,\kappa\mu_B s}{\Delta}B_x .$$
For $m=-\tfrac32$ the coupling $s$ changes sign, so the last term changes sign and the first does not. The first term shifts both states equally. What remains is
$$H_{\rm eff}=\left(3\kappa\mu_BB_z-\frac{2\sqrt3\,\kappa\mu_Bs}{\Delta}B_x\right)\sigma_z .$$

## Step 3: the g-tensor

Comparison with the definition in premise 5 gives
$$g_{zz}=6\kappa,\qquad g_{zx}=-\frac{4\sqrt3\,\kappa\,d\,\varepsilon_{xz}}{\Delta},$$
and all other elements vanish to this order. Therefore
$$\boxed{|g_{zx}|=\frac{4\sqrt3\,|\kappa\,d\,\varepsilon_{xz}|}{\Delta}}$$

## Step 4: the plane of minimum splitting

The splitting is $\mu_B|g_{zz}B_z+g_{zx}B_x|$. Its minimum is zero, reached for every field in the plane $g_{zz}B_z+g_{zx}B_x=0$. This plane contains the $y$ axis. It cuts the $xz$ plane along $(\cos\theta,0,\sin\theta)$ with
$$\tan\theta=-\frac{g_{zx}}{g_{zz}}=\frac{2\,d\,\varepsilon_{xz}}{\sqrt3\,\Delta}.$$
To first order in the strain,
$$\boxed{|\theta|=\frac{2\,|d\,\varepsilon_{xz}|}{\sqrt3\,\Delta}}$$
The factor $\kappa$ multiplies both elements and cancels.

## Step 5: check by rotation of the quantization axis

Set $\varphi=-2s/(\sqrt3\Delta)$. Expanding the square gives
$$-\frac\Delta2(J_z+\varphi J_x)^2=-\frac\Delta2J_z^2+\frac{2s}{\sqrt3}\{J_x,J_z\}-\frac{2s^2}{3\Delta}J_x^2 .$$
To first order in $s$, the right side is $H_0+H_s$ up to a constant. The shear thus turns the quantization axis from $z$ to $\mathbf n=(\varphi,0,1)$, which is a unit vector to this order. For heavy holes quantized along $\mathbf n$, the Zeeman term is $3\kappa\mu_B(\mathbf n\cdot\mathbf B)\sigma_z$. It vanishes for $\mathbf B\perp\mathbf n$, which is the plane of Step 4. The ratio $g_{zx}/g_{zz}=\varphi$ also agrees with Step 3.

## Step 6: motion through a strain gradient

Let the dot move rigidly as $x(t)=\delta x\cos\omega t$ in the strain $\varepsilon_{xz}=\varepsilon' x$, with $\hbar\omega\ll\Delta$ so that the doublet follows the motion. Then $g_{zx}(t)$ oscillates with amplitude
$$\delta g=\frac{4\sqrt3\,|\kappa\,d\,\varepsilon'|\,\delta x}{\Delta}.$$
The Hamiltonian of Step 2 contains $\sigma_z$ alone, so this motion changes the splitting but flips no spin. A flip requires a transverse term. Add, as a further premise, $\tfrac12g_x\mu_BB_x\sigma_x$ with a constant $g_x$ and $0<g_x<|g_{zz}|$.

**Effect on the tilt.** For a field at elevation $\theta$ in the $xz$ plane, the squared splitting divided by $(\mu_BB)^2$ is
$$g_x^2\cos^2\theta+(g_{zz}\sin\theta+g_{zx}\cos\theta)^2 .$$
Setting its derivative to zero and keeping first order in $\theta$ and $g_{zx}$ gives $-g_x^2\theta+g_{zz}(g_{zz}\theta+g_{zx})=0$, so
$$\theta=-\frac{g_{zx}}{g_{zz}}\,\frac{1}{1-g_x^2/g_{zz}^2}.$$
The second derivative at zero strain is $2(g_{zz}^2-g_x^2)>0$, so this is a minimum. The tilt of Step 4 is recovered for $g_x\to0$.

**Spin rotation.** Let $\mathbf B$ point along $x$. Up to the phase of the drive,
$$H(t)=\tfrac12hf_L\sigma_x+A\cos\omega t\,\sigma_z,\qquad f_L=\frac{g_x\mu_BB}{h},\qquad A=\tfrac12\mu_BB\,\delta g .$$
Choose $\omega=2\pi f_L$ and transform with $U=e^{i\omega t\sigma_x/2}$. The term in $\sigma_x$ cancels, and
$$U\sigma_zU^\dagger=\sigma_z\cos\omega t+\sigma_y\sin\omega t .$$
After multiplication by $A\cos\omega t$, the average over one period is $\tfrac12A\sigma_z$. Replacing the Hamiltonian by this average presupposes $A\ll hf_L$. Starting from an eigenstate of $\sigma_x$, the flip probability is $\sin^2(At/2\hbar)=\tfrac12[1-\cos(At/\hbar)]$. The Rabi frequency is therefore
$$f_R=\frac Ah=\frac{\mu_BB\,\delta g}{2h}.$$

## Numerical illustration

Take a model dot in a germanium layer. The material and device parameters are assumed, so the results belong to this model.

| Quantity | Value | Status |
|---|---|---|
| $\kappa$ | 3.4 | assumed |
| $d$ | −5 eV | assumed |
| $\Delta$ | 50 meV | assumed |
| $\varepsilon'$ | 5 × 10⁻⁶ nm$^{-1}$ | assumed |
| $g_x$ | 0.2 | assumed |
| $\delta x$ | 1 nm | given |
| $B$, along $x$ | 0.5 T | given |

1. The strain amplitude is $\varepsilon'\delta x=$ 5.00 × 10⁻⁶. The two expansion parameters are $|d\,\varepsilon'|\delta x/\Delta=$ 5.00 × 10⁻⁴ and $\kappa\mu_BB/\Delta=$ 0.00197, both below one hundredth.
2. The g-tensor element oscillates with amplitude $\delta g=$ 0.0118, while $g_{zz}=$ 20.4.
3. By the formula of Step 4, the plane of minimum splitting rocks about the $xy$ plane with amplitude 5.77 × 10⁻⁴ rad. The assumed $g_x$ raises this angle by the fraction 9.6 × 10⁻⁵.
4. The resonance frequency is $f_L=$ 1.40 GHz and the Rabi frequency is $f_R=$ 41.2 MHz. Their ratio $f_R/f_L=$ 0.0294 is below one twentieth, in line with the premise $A\ll hf_L$.